# Conjugate matching and the saturated power of a transistor output: test program

```python
"""Power match versus conjugate match of a transistor output.

Result under test: a current source (largest fundamental amplitude i_m) with
parallel resistance r_out and drain-voltage amplitude limit v_m delivers most
power into the load conductance
    i_m/v_m - 1/r_out   if r = r_out*i_m/v_m > 2,
    1/r_out             if r <= 2 (conjugate match).
For r > 2 the power exceeds that of the conjugate match by the factor r - 1.
Amplitudes are peak values; harmonics are shorted; the load susceptance
cancels that of the output capacitance. Units: V, A, ohm, S, W.
"""
import numpy as np
from scipy.optimize import brentq, linprog, minimize, minimize_scalar

# Rough typical values for a GaN transistor of 1 mm gate width
i_max, v_dd, v_knee, v_rated = 1.0, 28.0, 4.0, 100.0
r_out, c_out, freq = 240.0, 0.4e-12, 3.5e9
b_out = 2 * np.pi * freq * c_out
g_out = 1 / r_out
v_m = min(v_dd - v_knee, v_rated - v_dd)
i_clean = i_max / 2
i_square = 2 * i_max / np.pi


def limited_power(g_load, i_fund, r_o=r_out, v_lim=v_m):
    """Tuned load power when the voltage amplitude is held to v_lim."""
    return 0.5 * g_load * min(i_fund / (g_load + 1 / r_o), v_lim) ** 2


def best_match(r_o, v_lim, i_fund):
    """Derived optimum: load conductance and power."""
    if r_o * i_fund / v_lim > 2:
        return (i_fund / v_lim - 1 / r_o,
                0.5 * v_lim * (i_fund - v_lim / r_o))
    return 1 / r_o, i_fund ** 2 * r_o / 8


def search_match(r_o, v_top, i_fund):
    """Search loads and drives, rejecting waveforms outside the limits."""
    g = np.linspace(0.0005, 0.05, 397)[:, None, None]
    b = (-b_out + np.linspace(-0.01, 0.01, 9))[None, :, None]
    drive = i_fund * np.linspace(0.025, 1, 40)[None, None, :]
    phasor = drive / (1 / r_o + 1j * b_out + g + 1j * b)
    allowed = np.ones(phasor.shape, bool)
    for angle in np.arange(96) * 2 * np.pi / 96:
        v = v_dd - (phasor * np.exp(1j * angle)).real
        allowed &= (v >= v_knee - 1e-9) & (v <= v_top + 1e-9)
    power = np.where(allowed, 0.5 * g * abs(phasor) ** 2, 0)
    where = np.unravel_index(np.argmax(power), power.shape)
    return g[where[0], 0, 0], power[where]


# Optimum under both limits; tolerances reflect the search grid
for r_o, v_top in ((240.0, 100.0), (240.0, 44.0), (60.0, 100.0)):
    v_lim = min(v_dd - v_knee, v_top - v_dd)
    g_found, p_found = search_match(r_o, v_top, i_clean)
    g_law, p_law = best_match(r_o, v_lim, i_clean)
    assert abs(g_found / g_law - 1) < 0.02
    assert abs(p_found / p_law - 1) < 0.01

# Small-signal optimum over a complex load, at fixed source current
def small_signal_power(g_load, b_load, current=0.01):
    v = current / (g_out + g_load + 1j * (b_out + b_load))
    return 0.5 * g_load * abs(v) ** 2


def negative_gain(x):
    return -small_signal_power(np.exp(x[0]), x[1] / 100) * 1e3


fit = minimize(negative_gain, [np.log(0.01), -0.5], method="Nelder-Mead",
               options={"xatol": 1e-8, "fatol": 1e-12, "maxiter": 2000})
assert abs(np.exp(fit.x[0]) / g_out - 1) < 1e-3
assert abs(fit.x[1] / 100 / b_out + 1) < 1e-3

# Largest fundamental of a current confined between 0 and i_max
n = 400
theta = (np.arange(n) + 0.5) * 2 * np.pi / n
program = linprog(-2 * np.cos(theta) / n, bounds=[(0, i_max)] * n)
assert program.success and abs(-program.fun / i_square - 1) < 1e-3

# Comparison of the two matches at the clean limit
ratio = r_out * i_clean / v_m
g_power, p_power = best_match(r_out, v_m, i_clean)
r_power = 1 / g_power
p_conj = limited_power(g_out, i_clean)
gain_ratio = small_signal_power(g_power, -b_out) / (-fit.fun / 1e3)
assert abs(p_power / p_conj - (ratio - 1)) < 1e-9
assert abs(gain_ratio - 4 * (ratio - 1) / ratio ** 2) < 1e-6
onset = brentq(lambda x: x * i_clean / (2 * g_out) - v_m, 0.01, 1)
crossing = brentq(lambda x: limited_power(g_power, x * i_clean)
                  - limited_power(g_out, x * i_clean), onset, 1)
assert abs(onset - 2 / ratio) < 1e-9
assert abs(crossing - 1 / np.sqrt(ratio - 1)) < 1e-9

# Sloping knee: channel current cannot exceed v/r_on
r_on = v_knee / i_max


def channel(angle, v, overdrive):
    drive = np.clip(i_max / 2 * (1 + overdrive * np.cos(angle)), 0, i_max)
    return np.minimum(drive, v / r_on)


angles = (np.arange(2000) + 0.5) * 2 * np.pi / 2000


def knee_amplitude(r_load, overdrive):
    def excess(v1):
        i = channel(angles, v_dd - v1 * np.cos(angles), overdrive)
        return 2 * np.mean(i * np.cos(angles)) - v1 * (g_out + 1 / r_load)
    return brentq(excess, 0, 3 * v_dd)


def knee_power(r_load, overdrive):
    return 0.5 * knee_amplitude(r_load, overdrive) ** 2 / r_load


g_hard, p_hard = best_match(r_out, v_m, i_square)
hard = 10.0
best = minimize_scalar(lambda r: -knee_power(r, hard), bounds=(25, 100),
                       method="bounded")
r_knee, p_knee = best.x, -best.fun
v_conj_knee = knee_amplitude(r_out, hard)
p_conj_knee = knee_power(r_out, hard)
assert abs(p_knee / p_hard - 1) < 0.03
assert abs(r_knee * g_hard - 1) < 0.06
assert p_conj < p_conj_knee < 0.5 * p_knee

# Time integration of a parallel resonator that nearly shorts the harmonics
loads = np.array([r_power, r_out, r_out, 1 / g_hard])
drives = np.array([1.0, 1.0, hard, hard])
b_tank, steps, cycles = 1.0, 100, 160
h = 2 * np.pi / steps


def slope(t, state):
    u, i_coil = state
    i_node = i_coil - channel(t, v_dd + u, drives) - u * (g_out + 1 / loads)
    return np.array([i_node / b_tank, -b_tank * u])


state = np.array([np.zeros(4), np.full(4, i_max / 2)])
phasor = np.zeros(4, complex)
for k in range(steps * cycles):
    t = k * h
    if k >= steps * (cycles - 1):
        phasor += 2 / steps * state[0] * np.exp(-1j * t)
    k1 = slope(t, state)
    k2 = slope(t + h / 2, state + h / 2 * k1)
    k3 = slope(t + h / 2, state + h / 2 * k2)
    k4 = slope(t + h, state + h * k3)
    state = state + h / 6 * (k1 + 2 * k2 + 2 * k3 + k4)
p_time = 0.5 * abs(phasor) ** 2 / loads
p_harmonic = np.array([knee_power(r, a) for r, a in zip(loads, drives)])
# Residual harmonics of the finite resonator set this tolerance
assert np.all(abs(p_time / p_harmonic - 1) < 0.03)
assert abs(p_time[0] / p_power - 1) < 0.01

# Self-heating: rough thermal resistance and rough loss of current per kelvin
r_thermal, current_loss = 10.0, 0.002


def heated(power_match):
    rise = 0.0
    for _ in range(100):
        i_hot = i_clean * (1 - current_loss * rise)
        g = best_match(r_out, v_m, i_hot)[0] if power_match else g_out
        p = limited_power(g, i_hot)
        rise = r_thermal * (v_dd * i_hot - p)
    return rise, 2 * i_hot, 1 / g, p


hot_power, hot_conj = heated(True), heated(False)
assert hot_power[3] > hot_conj[3]

# Output capacitance 20 percent away from the tuned value
b_error = 0.2 * b_out
p_detuned = 0.5 * g_power * abs(
    i_clean / (g_out + g_power + 1j * b_error)) ** 2


def db(x):
    return 10 * np.log10(x)


p_dc = v_dd * i_max / 2
print(f"Current limit {i_max:.2f} A, supply {v_dd:.1f} V")
print(f"Knee {v_knee:.1f} V, voltage rating {v_rated:.1f} V")
print(f"Output resistance {r_out:.1f} ohm")
print(f"Output capacitance {c_out*1e12:.2f} pF at {freq/1e9:.2f} GHz")
print(f"Output susceptance {b_out*1e3:.2f} mS")
print(f"Tuning inductance {1e9/(2*np.pi*freq*b_out):.2f} nH")
print(f"Voltage amplitude limit {v_m:.2f} V")
print("CLEAN LIMIT (sinusoidal current)")
print(f"Current amplitude {i_clean:.3f} A, r = {ratio:.3f}")
print(f"Vm/Im, load in parallel with Ro: {v_m/i_clean:.2f} ohm")
print(f"Power-match load {r_power:.2f} ohm, power {p_power:.3f} W")
print(f"Conjugate load {r_out:.2f} ohm, power {p_conj:.3f} W")
print(f"Power ratio {p_power/p_conj:.3f} = {db(p_power/p_conj):.2f} dB")
print(f"Unlimited conjugate voltage {i_clean*r_out/2:.2f} V")
print(f"Unlimited conjugate power {i_clean**2*r_out/8:.3f} W")
print(f"DC input {p_dc:.2f} W")
print(f"Efficiency, power match {100*p_power/p_dc:.1f} %")
print(f"Efficiency, conjugate {100*p_conj/p_dc:.1f} %")
print(f"Lost in Ro at voltage limit {0.5*v_m**2*g_out:.3f} W")
print(f"Small-signal gain factor {gain_ratio:.4f} = {db(gain_ratio):.2f} dB")
print(f"Conjugate limit met at I1/Im = {onset:.4f}")
print(f"Powers cross at I1/Im = {crossing:.4f}")
print("Load (ohm), drain amplitude (V), clean power (W):")
for r in (30, 48, 60, 80, 120, 240, 480):
    p = limited_power(1 / r, i_clean)
    print(f"  {r:4d}  {np.sqrt(2*p*r):6.2f}  {p:.3f}")
print("Ro (ohm), r, best load (ohm), best P (W), conjugate P (W):")
for r in (60, 96, 120, 240, 480):
    g, p = best_match(r, v_m, i_clean)
    pc = limited_power(1 / r, i_clean, r)
    print(f"  {r:4d} {r*i_clean/v_m:6.2f} {1/g:7.2f} {p:6.3f} {pc:6.3f}")
print("HARD SATURATION (square current)")
print(f"Current amplitude {i_square:.4f} A, r = {r_out*i_square/v_m:.3f}")
print(f"Strict limit: load {1/g_hard:.2f} ohm, power {p_hard:.3f} W")
print(f"Strict limit: ratio to conjugate {p_hard/p_conj:.3f}")
print(f"Sloping knee: on-resistance {r_on:.2f} ohm")
print(f"Sloping knee: drive {hard:.0f} times the clean amplitude")
print(f"Sloping knee: load {r_knee:.2f} ohm, power {p_knee:.3f} W")
print(f"Sloping knee: conjugate power {p_conj_knee:.3f} W")
print(f"Sloping knee: conjugate amplitude {v_conj_knee:.2f} V")
print(f"Sloping knee: power ratio {p_knee/p_conj_knee:.3f}")
print(f"Largest time-domain deviation "
      f"{100*max(abs(p_time/p_harmonic-1)):.2f} %")
print("OTHER NEGLECTED EFFECTS (clean limit)")
print(f"Assumed {r_thermal:.0f} K/W, current loss {100*current_loss:.1f} %/K")
for name, hot in (("power", hot_power), ("conjugate", hot_conj)):
    print(f"Hot {name}: rise {hot[0]:.1f} K, Imax {hot[1]:.3f} A")
    print(f"  load {hot[2]:.2f} ohm, power {hot[3]:.3f} W")
print(f"20 % capacitance error: {db(p_detuned/p_power):.3f} dB")
print(f"Peak drain voltage {v_dd+v_m:.1f} V (strict limit)")
print("tests ok")
```

Printed output:

```
Current limit 1.00 A, supply 28.0 V
Knee 4.0 V, voltage rating 100.0 V
Output resistance 240.0 ohm
Output capacitance 0.40 pF at 3.50 GHz
Output susceptance 8.80 mS
Tuning inductance 5.17 nH
Voltage amplitude limit 24.00 V
CLEAN LIMIT (sinusoidal current)
Current amplitude 0.500 A, r = 5.000
Vm/Im, load in parallel with Ro: 48.00 ohm
Power-match load 60.00 ohm, power 4.800 W
Conjugate load 240.00 ohm, power 1.200 W
Power ratio 4.000 = 6.02 dB
Unlimited conjugate voltage 60.00 V
Unlimited conjugate power 7.500 W
DC input 14.00 W
Efficiency, power match 34.3 %
Efficiency, conjugate 8.6 %
Lost in Ro at voltage limit 1.200 W
Small-signal gain factor 0.6400 = -1.94 dB
Conjugate limit met at I1/Im = 0.4000
Powers cross at I1/Im = 0.5000
Load (ohm), drain amplitude (V), clean power (W):
    30   13.33  2.963
    48   20.00  4.167
    60   24.00  4.800
    80   24.00  3.600
   120   24.00  2.400
   240   24.00  1.200
   480   24.00  0.600
Ro (ohm), r, best load (ohm), best P (W), conjugate P (W):
    60   1.25   60.00  1.875  1.875
    96   2.00   96.00  3.000  3.000
   120   2.50   80.00  3.600  2.400
   240   5.00   60.00  4.800  1.200
   480  10.00   53.33  5.400  0.600
HARD SATURATION (square current)
Current amplitude 0.6366 A, r = 6.366
Strict limit: load 44.72 ohm, power 6.439 W
Strict limit: ratio to conjugate 5.366
Sloping knee: on-resistance 4.00 ohm
Sloping knee: drive 10 times the clean amplitude
Sloping knee: load 45.30 ohm, power 6.438 W
Sloping knee: conjugate power 1.869 W
Sloping knee: conjugate amplitude 29.95 V
Sloping knee: power ratio 3.445
Largest time-domain deviation 0.08 %
OTHER NEGLECTED EFFECTS (clean limit)
Assumed 10 K/W, current loss 0.2 %/K
Hot power: rise 79.3 K, Imax 0.841 A
  load 74.84 ohm, power 3.848 W
Hot conjugate: rise 100.0 K, Imax 0.800 A
  load 240.00 ohm, power 1.200 W
20 % capacitance error: -0.031 dB
Peak drain voltage 52.0 V (strict limit)
tests ok
```
